**Energy balance of a Bloch packet in a static magnetic field**

The program tests the statement that a packet in an isolated band conserves the average $\langle E_0-mB\rangle$ to first order in the field $B$, where $E_0$ is the zero-field band energy and $m$ the orbital moment. The model is the upper band of a tilted, gapped cone with half-gap $D$, cone velocity $v$ and tilt velocity $w$. The program asserts that the formulas for $m$ and the Berry curvature agree with values from numerical eigenprojectors. It then evolves quantum packets at 1 T and 0.25 T and asserts that $\langle H\rangle$ is constant, that the error of the energy balance falls at least eightfold between the two fields, and that the change of $\langle E_0\rangle$ agrees with the point orbit within 12% and 4%. The output shows $E_0$ rising by 0.76 meV over half a turn of the point orbit at 1 T, while $E_0-mB$ stays at 80.64 meV. Further assertions cover the rate of change of $\langle E_0\rangle$, the convergence of the basis, and the untilted cone, where $\langle E_0\rangle$ is constant. For the Landau level of index 16, the weighted area count is 16.499 with $E_0-mB$ and 16.80 with $E_0$ alone, against the expected 16.5.

## Program and output

```python
"""Energy conservation of a Bloch packet in a static magnetic field.
Result under test: <H> = <E0(q)> - <m(q) B> + O(B^2), so the zero-field band
energy <E0> changes by that of <m B>, while <E0 - m B> is kept to order B.
Model, upper band: h = hw*kx + hv*(kx*sx + ky*sy) + D*sz, electron charge -e.
hv, hw: hbar times cone and tilt velocities (eV nm); D: half-gap (eV);
b = eB/(hbar c) in Gaussian units, equal to eB/hbar in SI (1/nm^2);
m: orbital moment; Omega: Berry curvature; [qx, qy] = -i b.
Energies in eV, wave vectors in 1/nm, times in ps inside the program."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

HBAR = sc.hbar / sc.e * 1e12
MU_B = sc.physical_constants["Bohr magneton in eV/T"][0]
D, hv, tilt_ratio = 0.05, 0.33, 0.4
field, low_field, k_start = 1.0, 0.25, 0.12


def inverse_length_squared(B):
    return sc.e * B / sc.hbar * 1e-18


def cone_energy(kx, ky):
    return np.sqrt(D**2 + hv**2 * (kx**2 + ky**2))


def band_energy(kx, ky, tilt):
    return tilt * hv * kx + cone_energy(kx, ky)


def moment_energy(kx, ky, B):
    """The term -m B of the upper band."""
    return inverse_length_squared(B) * hv**2 * D / (2 * cone_energy(kx, ky)**2)


def curvature(kx, ky):
    return -hv**2 * D / (2 * cone_energy(kx, ky)**3)


def band_rate(kx, ky, B, tilt):
    """Derived rate of change of E0 in eV/ps."""
    b = inverse_length_squared(B)
    density = 1 + b * curvature(kx, ky)
    return ((b * hv**2)**2 * D * tilt * hv / HBAR * ky
            / (cone_energy(kx, ky)**4 * density))


def half_orbit(B, tilt, kx0):
    """Point orbit from (kx0, 0) to its next crossing of ky = 0."""
    b = inverse_length_squared(B)

    def velocity(t, k):
        eps = cone_energy(*k)
        factor = hv**2 / eps * (1 - b * hv**2 * D / eps**3)
        grad_x, grad_y = tilt * hv + factor * k[0], factor * k[1]
        scale = b / (HBAR * (1 + b * curvature(*k)))
        return [-scale * grad_y, scale * grad_x]

    def crossing(t, k):
        return k[1]
    crossing.terminal, crossing.direction = True, -1
    sol = solve_ivp(velocity, (0, 200), [kx0, 0.0], events=crossing,
                    rtol=1e-10, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0], sol.y


class QuantumPacket:
    """Schroedinger evolution in an oscillator basis of the operators q."""

    def __init__(self, B, tilt, size, kx0):
        b = inverse_length_squared(B)
        n = np.arange(size)
        lower = np.diag(np.sqrt(n[1:]), 1)
        qx = np.sqrt(b / 2) * (lower + lower.T)
        up = size - 1  # the spin-up space is one state shorter
        dim = up + size
        self.q_minus = np.zeros((dim, dim))
        self.q_minus[:up, :up] = np.sqrt(2 * b) * lower[:up, :up]
        self.q_minus[up:, up:] = np.sqrt(2 * b) * lower
        tilt_part = np.zeros((dim, dim))
        tilt_part[:up, :up] = tilt * hv * qx[:up, :up]
        tilt_part[up:, up:] = tilt * hv * qx
        H = tilt_part + np.diag(np.r_[np.full(up, D), np.full(size, -D)])
        coupling = hv * np.sqrt(2 * b) * lower[:up, :]
        H[:up, up:] += coupling
        H[up:, :up] += coupling.T
        self.H = H
        # functions of q^2; their ordering matters only at order b^2
        eps = np.sqrt(D**2 + hv**2 * b * (2 * n + 1))
        self.E0 = tilt_part + np.diag(np.r_[eps[:up], eps])
        minus_mB = b * hv**2 * D / (2 * eps**2)
        self.minus_mB = np.r_[minus_mB[:up], minus_mB]
        self.levels, self.vectors = np.linalg.eigh(H)
        alpha = kx0 / np.sqrt(2 * b)
        coherent = np.exp(-alpha**2 / 2 + n * np.log(alpha)
                          - gammaln(n + 1) / 2)
        spinor = np.linalg.eigh([[D, hv * kx0], [hv * kx0, -D]])[1][:, 1]
        trial = np.r_[spinor[0] * coherent[:up], spinor[1] * coherent]
        trial /= np.linalg.norm(trial)
        c = self.vectors.T @ trial
        c[self.levels < 0] = 0
        self.removed = 1 - np.sum(c**2)
        self.coeff = c / np.linalg.norm(c)

    def means(self, t):
        """Return <H>, <E0>, <-m B>, <qx>, <qy> at time t."""
        psi = self.vectors @ (self.coeff * np.exp(-1j * self.levels * t / HBAR))
        q = np.vdot(psi, self.q_minus @ psi)
        return np.array([np.vdot(psi, self.H @ psi).real,
                         np.vdot(psi, self.E0 @ psi).real,
                         np.sum(self.minus_mB * abs(psi)**2), q.real, -q.imag])


# Moment and curvature from numerical eigenprojectors.
def bloch_matrix(kx, ky):
    return np.array([[D + tilt_ratio * hv * kx, hv * (kx - 1j * ky)],
                     [hv * (kx + 1j * ky), -D + tilt_ratio * hv * kx]])


def projector(kx, ky):
    u = np.linalg.eigh(bloch_matrix(kx, ky))[1][:, 1]
    return np.outer(u, u.conj())


b_field = inverse_length_squared(field)
for kx, ky in [(0.12, 0.0), (-0.2, 0.13), (0.03, -0.09)]:
    step = 1e-4
    Px = (projector(kx + step, ky) - projector(kx - step, ky)) / (2 * step)
    Py = (projector(kx, ky + step) - projector(kx, ky - step)) / (2 * step)
    h = bloch_matrix(kx, ky)
    X = h - np.linalg.eigvalsh(h)[1] * np.eye(2)
    from_projectors = (0.5j * b_field * np.trace(Px @ X @ Py - Py @ X @ Px)).real
    assert np.isclose(from_projectors, moment_energy(kx, ky, field), rtol=1e-4)
    P = projector(kx, ky)
    omega = (1j * np.trace(P @ (Px @ Py - Py @ Px))).real
    assert np.isclose(omega, curvature(kx, ky), rtol=1e-4)

# Point orbit of the worked example.
half_time, k_end, path = half_orbit(field, tilt_ratio, k_start)
E0_path = band_energy(path[0], path[1], tilt_ratio)
mom_path = moment_energy(path[0], path[1], field)
assert np.ptp(E0_path + mom_path) < 1e-8
E0_begin = band_energy(k_start, 0, tilt_ratio)
E0_end = band_energy(k_end[0], k_end[1], tilt_ratio)
mom_begin = moment_energy(k_start, 0, field)
mom_end = moment_energy(k_end[0], k_end[1], field)
swing = E0_end - E0_begin
assert swing > 1e-4

# Quantum packets at two fields against the energy balance and point orbits.
results = {}
for B, size in [(field, 200), (low_field, 600)]:
    packet = QuantumPacket(B, tilt_ratio, size, k_start)
    first = packet.means(0)
    t_half, k_half, _ = half_orbit(B, tilt_ratio, first[3])
    series = np.array([packet.means(t) for t in np.linspace(0, 2 * t_half, 41)])
    last = packet.means(t_half)
    point_change = (band_energy(k_half[0], k_half[1], tilt_ratio)
                    - band_energy(first[3], 0, tilt_ratio))
    change = last[1] - first[1]
    results[B] = dict(
        packet=packet, first=first, t_half=t_half, last=last, change=change,
        moment_change=first[2] - last[2], point_change=point_change,
        mismatch=abs(change / point_change - 1),
        distance=np.hypot(*(last[3:] - k_half)),
        drift=np.ptp(series[:, 0]),
        residual=np.max(abs(series[:, 0] - series[:, 1] - series[:, 2])))
high, low = results[field], results[low_field]
for r in (high, low):
    assert r["drift"] < 1e-11
    assert r["residual"] < 0.1 * r["change"]
assert low["residual"] < high["residual"] / 8
assert high["mismatch"] < 0.12 and low["mismatch"] < 0.04
assert low["mismatch"] < 0.6 * high["mismatch"]
assert low["distance"] < 0.03 and low["distance"] < 0.6 * high["distance"]

# Rate of change of E0 in the quantum evolution at the lower field.
t_rate, dt = 0.3 * low["t_half"], 1e-3 * low["t_half"]
after, before = (low["packet"].means(t_rate + s * dt) for s in (1, -1))
quantum_rate = (after[1] - before[1]) / (2 * dt)
q_now = low["packet"].means(t_rate)[3:]
formula_rate = band_rate(q_now[0], q_now[1], low_field, tilt_ratio)
assert abs(quantum_rate / formula_rate - 1) < 0.15

# Untilted cone: m depends on E0 alone, and both averages are constant.
# E0 at the packet's mean wave vector can still change at order B.
untilted = QuantumPacket(field, 0.0, 200, k_start)
untilted_E0 = [untilted.means(t)[1] for t in np.linspace(0, 2 * half_time, 21)]
untilted_drift = np.ptp(untilted_E0)
assert untilted_drift < 1e-11

# Basis convergence of the change of <E0>.
larger = QuantumPacket(field, tilt_ratio, 260, k_start)
larger_change = larger.means(high["t_half"])[1] - larger.means(0)[1]
basis_shift = abs(larger_change - high["change"])
assert basis_shift < 1e-7


# Landau levels against weighted areas inside energy contours.
def contour_count(energy, with_moment):
    total = []
    for angle in np.arange(240) * 2 * np.pi / 240:
        cos, sin = np.cos(angle), np.sin(angle)

        def excess(k):
            value = band_energy(k * cos, k * sin, tilt_ratio) - energy
            if with_moment:
                value += moment_energy(k * cos, k * sin, field)
            return value
        k = brentq(excess, 0, 1.5, xtol=1e-13)
        curvature_part = -0.5 * (1 - D / cone_energy(k, 0))
        total.append(k**2 / (2 * b_field) + curvature_part)
    return np.mean(total)


upper_levels = high["packet"].levels[high["packet"].levels > 0]
index = int(np.argmin(abs(upper_levels - 0.08)))
level = upper_levels[index]
count_full = contour_count(level, True)
count_bare = contour_count(level, False)
assert abs(count_full - index - 0.5) < 0.02
assert abs(count_bare - index - 0.5) > 0.15

# Sizes of scales and neglected effects.
cyclotron_energy = 2 * np.pi * HBAR / (2 * half_time)
free_term = sc.hbar**2 * (k_end[0] * 1e9)**2 / (2 * sc.m_e) / sc.e
ky_max = np.max(path[1])
length_x = 2 * ky_max / b_field
length_y = (k_start - k_end[0]) / b_field


def show(label, value, unit, form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("half-gap D", D * 1e3, "meV", ".1f")
show("hbar v", hv, "eV nm", ".2f")
show("cone velocity v", hv / HBAR * 1e3, "m/s", ".3e")
show("tilt ratio w/v", tilt_ratio, "", ".2f")
show("magnetic field", field, "T", ".2f")
show("b = eB/(hbar c)", b_field, "1/nm^2", ".6f")
show("magnetic length", b_field**-0.5, "nm", ".2f")
show("start kx (ky = 0)", k_start, "1/nm", ".3f")
show("half-turn kx (ky = 0)", k_end[0], "1/nm", ".4f")
show("half-turn time", half_time, "ps", ".4f")
show("cone energy eps at start", cone_energy(k_start, 0) * 1e3, "meV", ".3f")
show("cone energy eps at half turn", cone_energy(*k_end) * 1e3, "meV", ".3f")
show("moment m at start", -mom_begin / field / MU_B, "Bohr magnetons", ".2f")
show("moment m at half turn", -mom_end / field / MU_B, "Bohr magnetons", ".2f")
show("E0 at start", E0_begin * 1e3, "meV")
show("E0 at half turn", E0_end * 1e3, "meV")
show("-mB at start", mom_begin * 1e3, "meV")
show("-mB at half turn", mom_end * 1e3, "meV")
show("E0 - mB at start", (E0_begin + mom_begin) * 1e3, "meV")
show("E0 - mB at half turn", (E0_end + mom_end) * 1e3, "meV")
show("change of E0, point orbit", swing * 1e3, "meV")
for B, r in results.items():
    tag = f"packet at {B:.2f} T, "
    show(tag + "mean qx at start", r["first"][3], "1/nm")
    show(tag + "change of <E0>", r["change"] * 1e3, "meV")
    show(tag + "change of <mB>", r["moment_change"] * 1e3, "meV")
    show(tag + "point-orbit change", r["point_change"] * 1e3, "meV")
    show(tag + "largest balance error", r["residual"] * 1e3, "meV", ".5f")
    show(tag + "drift of <H>", r["drift"] * 1e3, "meV", ".1e")
    show(tag + "lower-band weight removed", r["packet"].removed, "", ".5f")
show("balance-error ratio of the two fields",
     high["residual"] / low["residual"], "", ".2f")
show("quantum rate of <E0> at 0.25 T", quantum_rate * 1e3, "meV/ps", ".5f")
show("formula rate of E0 at 0.25 T", formula_rate * 1e3, "meV/ps", ".5f")
show("untilted cone, drift of <E0>", untilted_drift * 1e3, "meV", ".1e")
show("basis 200 to 260, shift of change", basis_shift * 1e3, "meV", ".1e")
show("Landau level tested, index from 0", index, "", "d")
show("Landau level energy", level * 1e3, "meV")
show("area count with E0 - mB", count_full, "")
show("area count with E0 alone", count_bare, "")
show("cyclotron energy", cyclotron_energy * 1e3, "meV", ".3f")
show("orbit size along x", length_x, "nm", ".0f")
show("orbit size along y", length_y, "nm", ".0f")
show("neglected spin energy mu_B B (g = 2)", MU_B * field * 1e3, "meV")
show("neglected free-electron term, half turn", free_term * 1e3, "meV", ".2f")
show("thermal energy at 4 K", sc.k * 4 / sc.e * 1e3, "meV", ".3f")
show("mobility for omega_c tau = 1", 1e4 / field, "cm2/Vs", ".0f")
print("all assertions hold")
```

Running it gives:

```
half-gap D: 50.0 meV
hbar v: 0.33 eV nm
cone velocity v: 5.014e+05 m/s
tilt ratio w/v: 0.40
magnetic field: 1.00 T
b = eB/(hbar c): 0.001519 1/nm^2
magnetic length: 25.66 nm
start kx (ky = 0): 0.120 1/nm
half-turn kx (ky = 0): -0.3542 1/nm
half-turn time: 1.3092 ps
cone energy eps at start: 63.782 meV
cone energy eps at half turn: 127.142 meV
moment m at start: -17.56 Bohr magnetons
moment m at half turn: -4.42 Bohr magnetons
E0 at start: 79.6221 meV
E0 at half turn: 80.3830 meV
-mB at start: 1.0167 meV
-mB at half turn: 0.2559 meV
E0 - mB at start: 80.6389 meV
E0 - mB at half turn: 80.6389 meV
change of E0, point orbit: 0.7609 meV
packet at 1.00 T, mean qx at start: 0.1201 1/nm
packet at 1.00 T, change of <E0>: 0.7084 meV
packet at 1.00 T, change of <mB>: 0.7371 meV
packet at 1.00 T, point-orbit change: 0.7606 meV
packet at 1.00 T, largest balance error: 0.02721 meV
packet at 1.00 T, drift of <H>: 1.4e-13 meV
packet at 1.00 T, lower-band weight removed: 0.01589
packet at 0.25 T, mean qx at start: 0.1200 1/nm
packet at 0.25 T, change of <E0>: 0.1860 meV
packet at 0.25 T, change of <mB>: 0.1878 meV
packet at 0.25 T, point-orbit change: 0.1892 meV
packet at 0.25 T, largest balance error: 0.00174 meV
packet at 0.25 T, drift of <H>: 1.8e-13 meV
packet at 0.25 T, lower-band weight removed: 0.00403
balance-error ratio of the two fields: 15.66
quantum rate of <E0> at 0.25 T: 0.06611 meV/ps
formula rate of E0 at 0.25 T: 0.06691 meV/ps
untilted cone, drift of <E0>: 2.8e-14 meV
basis 200 to 260, shift of change: 5.6e-14 meV
Landau level tested, index from 0: 16
Landau level energy: 80.1918 meV
area count with E0 - mB: 16.4993
area count with E0 alone: 16.8025
cyclotron energy: 1.579 meV
orbit size along x: 286 nm
orbit size along y: 312 nm
neglected spin energy mu_B B (g = 2): 0.0579 meV
neglected free-electron term, half turn: 4.78 meV
thermal energy at 4 K: 0.345 meV
mobility for omega_c tau = 1: 10000 cm2/Vs
all assertions hold
```
